# Pinch-off voltage and slope factor of a uniformly doped bulk transistor

A silicon transistor with a 5 nm gate oxide and $3\times10^{17}$ acceptors per cm³ has a pinch-off voltage of 0.482 V at a gate voltage of 1.0 V, and of 0.907 V at 1.5 V. The gate has gained 0.500 V and the pinch-off voltage 0.425 V, a ratio of 0.849. The next half volt on the gate yields 0.432 V, a ratio of 0.863. The theorem below accounts for the missing part and for its slow decrease.

## Setting and assumptions

The transistor is an n-channel device on a p-type substrate. All voltages are referred to the substrate (the bulk). The potential $\Psi$ is zero deep in the substrate, and its value at the oxide interface is the surface potential $\Psi_s$. The channel voltage $V$ is the electron quasi-Fermi voltage. It equals the source voltage at one end of the channel and the drain voltage at the other. Charges are per unit gate area, so the inversion charge $Q_i$ and the depletion charge $Q_b$ are both negative.

The assumptions are these.

1. The acceptor density $N_A$ is uniform, and the channel is long and wide enough for a one-dimensional treatment normal to the interface.
2. The depleted layer contains no holes and ends abruptly.
3. The inversion charge is a sheet of negligible thickness, with no potential drop across it.
4. In strong inversion the surface potential is pinned at $\Psi_s=\Psi_0+V$, where $\Psi_0$ does not depend on the gate voltage $V_G$.
5. The flat-band voltage $V_{FB}$ does not depend on $V_G$, and $x=V_G-V_{FB}>0$.

With silicon permittivity $\varepsilon_s$ and oxide capacitance $C_{ox}$ per unit area, the body factor is
$$\gamma=\frac{\sqrt{2q\varepsilon_sN_A}}{C_{ox}} .$$

## The charge law

**Lemma 1.** The depletion charge is $Q_b=-\gamma C_{ox}\sqrt{\Psi_s}$.

*Proof.* Let $z$ be the depth below the interface and $w$ the depletion width. The charge density is $-qN_A$, so Poisson's equation reads $\Psi''=qN_A/\varepsilon_s$ for $0<z<w$. Potential and field vanish at $z=w$. Integrating twice,
$$\Psi(z)=\frac{qN_A}{2\varepsilon_s}(w-z)^2,\qquad \Psi_s=\frac{qN_Aw^2}{2\varepsilon_s}.$$
Hence $w=\sqrt{2\varepsilon_s\Psi_s/(qN_A)}$, and $Q_b=-qN_Aw=-\sqrt{2q\varepsilon_sN_A\Psi_s}$, which is the claim. ∎

**Lemma 2.** The inversion charge obeys
$$-\frac{Q_i}{C_{ox}}=x-\Psi_s-\gamma\sqrt{\Psi_s}. \tag{1}$$

*Proof.* The gate voltage beyond flat band divides between oxide and silicon: $x=V_{ox}+\Psi_s$. By Gauss's law the charge $C_{ox}V_{ox}$ on the gate side balances the charge in the silicon, so $V_{ox}=-(Q_i+Q_b)/C_{ox}$. Fixed oxide charge is already contained in $V_{FB}$. Inserting Lemma 1 gives $x=\Psi_s-Q_i/C_{ox}+\gamma\sqrt{\Psi_s}$, which rearranges to (1). ∎

**Definitions.** The pinch-off surface potential $\Psi_P$ is the value of $\Psi_s$ at which (1) vanishes. The pinch-off voltage is the corresponding channel voltage, $V_P=\Psi_P-\Psi_0$. The slope factor is the rate at which the charge law changes with surface potential at fixed gate voltage, taken at pinch-off:
$$n=\left.\frac{\partial (Q_i/C_{ox})}{\partial\Psi_s}\right|_{V_G,\;\Psi_s=\Psi_P}. \tag{2}$$

This definition makes no use of the derivative of $V_P$, so the reciprocal relation is something to be proved.

## The theorem

**Theorem.** Under the assumptions above:

(a) the charge law has one zero,
$$\Psi_P=\left(\sqrt{x+\frac{\gamma^2}{4}}-\frac{\gamma}{2}\right)^2;$$

(b) the pinch-off voltage is
$$V_P=x-\Psi_0-\gamma\left(\sqrt{x+\frac{\gamma^2}{4}}-\frac{\gamma}{2}\right); \tag{3}$$

(c) its derivative is
$$\frac{dV_P}{dV_G}=\frac1n,\qquad n=1+\frac{\gamma}{2\sqrt{\Psi_0+V_P}}. \tag{4}$$

*Proof of (a).* The right side of (1) equals $x>0$ at $\Psi_s=0$, decreases strictly as $\Psi_s$ grows, and is negative at $\Psi_s=x$. It therefore has one zero. Write $s=\sqrt{\Psi_P}$. Then $s^2+\gamma s-x=0$, with roots
$$s=-\frac{\gamma}{2}\pm\sqrt{\frac{\gamma^2}{4}+x}.$$
The lower sign gives a negative number, which cannot be a square root. The upper sign gives a positive one because $x>0$. Squaring it proves (a).

*Proof of (b).* The quadratic itself says $s^2=x-\gamma s$. Therefore $V_P=s^2-\Psi_0=x-\Psi_0-\gamma s$, and inserting $s$ gives (3).

*Proof of (c).* Differentiating (1) at fixed $V_G$ gives $\partial(-Q_i/C_{ox})/\partial\Psi_s=-1-\gamma/(2\sqrt{\Psi_s})$. Reversing the sign and setting $\sqrt{\Psi_s}=s$, definition (2) yields $n=1+\gamma/(2s)$. Since $s^2=\Psi_0+V_P$, this is the expression in (4).

Now differentiate (3). Let $R=\sqrt{x+\gamma^2/4}$. Because $dx/dV_G=1$, we have $dR/dV_G=1/(2R)$, and
$$\frac{dV_P}{dV_G}=1-\frac{\gamma}{2R}.$$
From the root, $R=s+\gamma/2$, so $2R=2s+\gamma$ and
$$\frac{dV_P}{dV_G}=\frac{2s+\gamma-\gamma}{2s+\gamma}=\frac{2s}{2s+\gamma}=\frac{1}{1+\gamma/(2s)}=\frac1n .\;∎$$

**Remark 1: why a reciprocal appears.** Move the gate by $dV_G$ and follow the zero of (1). The gate step raises $-Q_i/C_{ox}$ by $dV_G$, and the shift of surface potential lowers it by $n\,d\Psi_P$. The charge stays zero if $dV_G=n\,d\Psi_P$, and $d\Psi_P=dV_P$ because $\Psi_0$ is constant. If $\Psi_0$ did vary with the gate, the result would become $dV_P/dV_G=1/n-d\Psi_0/dV_G$.

**Remark 2: a capacitive divider.** The depletion capacitance at pinch-off is $C_{dep}=\varepsilon_s/w$. With the width from Lemma 1,
$$\frac{C_{dep}}{C_{ox}}=\frac{1}{C_{ox}}\sqrt{\frac{q\varepsilon_sN_A}{2\Psi_P}}=\frac{\gamma}{2\sqrt{\Psi_P}}=n-1 .$$
Hence $1/n=C_{ox}/(C_{ox}+C_{dep})$. The part of the gate step that does not reach the surface is dropped across the oxide, where it supports the additional depletion charge. A higher gate voltage widens the depleted layer, lowers $C_{dep}$ and brings $1/n$ closer to one.

**Remark 3: limits.** For $\gamma\to0$, $V_P\to x-\Psi_0$ and $n\to1$: no depletion charge has to be supported. For $x\gg\gamma^2/4$, expanding the root gives $\Psi_P\approx x-\gamma\sqrt x+\gamma^2/2$. As $x\to0$ the formula gives $\Psi_P\approx x^2/\gamma^2$, but there the depletion approximation has already failed, since it needs $\Psi_P$ much larger than the thermal voltage $U_T=kT/q$.

## Threshold and straight-line bounds

**Corollary 1.** The pinch-off voltage is zero at $V_{T0}=V_{FB}+\Psi_0+\gamma\sqrt{\Psi_0}$. For $V_G>V_{T0}$,
$$\frac{V_G-V_{T0}}{n(V_{T0})}<V_P<\frac{V_G-V_{T0}}{n(V_G)} . \tag{5}$$

*Proof.* $V_P=0$ means that (1) vanishes at $\Psi_s=\Psi_0$, which gives $V_{T0}$. Differentiating $1-\gamma/(2R)$ once more,
$$\frac{d^2V_P}{dV_G^2}=\frac{\gamma}{2R^2}\,\frac{1}{2R}=\frac{\gamma}{4R^3}>0 .$$
A strictly convex curve lies above each of its tangents except at the point of contact. The tangent at $V_{T0}$ gives the left inequality. The tangent at $V_G$, evaluated at $V_{T0}$, gives $0>V_P+(V_{T0}-V_G)/n(V_G)$, which is the right one. ∎

The straight-line form $V_P\approx(V_G-V_{T0})/n$ is thus an approximation, low or high according to where $n$ is taken. A negative $V_P$ describes a gate below threshold. With source and drain at or above bulk potential, every point of the channel then has $V>V_P$. Just below threshold the channel is still moderately inverted; it becomes weakly inverted once $V$ exceeds $V_P$ by roughly 0.1 V everywhere.

**Corollary 2.** With $\sigma=\sqrt{\Psi_s}$, the charge law can be written without approximation as
$$-\frac{Q_i}{C_{ox}}=\left(1+\frac{\gamma}{s+\sigma}\right)(\Psi_P-\Psi_s). \tag{6}$$

*Proof.* Replace $x$ in (1) by $s^2+\gamma s$. The right side becomes $(s^2-\sigma^2)+\gamma(s-\sigma)$. Since $s-\sigma=(s^2-\sigma^2)/(s+\sigma)$, the factor $s^2-\sigma^2=\Psi_P-\Psi_s$ can be taken out. ∎

Near pinch-off $\sigma\to s$ and the bracket tends to $n$. With the pinned surface this gives $-Q_i\approx nC_{ox}(V_P-V)$, a charge law linear in $V$. It approximates the pinned law, not the electron charge within a few $U_T$ of $V_P$, which does not vanish there.

## What the vanishing charge means

Electrons do not disappear at $V=V_P$. Well above $V_P$, in weak inversion, their density falls exponentially with channel voltage, and $V_P$ is the zero of the strong-inversion law, not of the electron density. The slope factor nevertheless governs the weakly inverted side too, with a small correction.

**Proposition.** Keep assumption 2, which leaves holes out of the depleted layer. Let the electrons obey Boltzmann statistics, let their charge be too small to affect $\Psi_s$, and let $\Psi_P\gg U_T$. Then, to leading order in $U_T/\Psi_P$,
$$-\frac{Q_i}{C_{ox}}=\frac{\gamma U_T}{2\sqrt{\Psi_P}}\exp\!\left(\frac{\Psi_P-2\phi_F-V}{U_T}\right), \tag{7}$$
where $\phi_F=U_T\ln(N_A/n_i)$ and $n_i$ is the intrinsic density. At constant charge,
$$\left.\frac{dV}{dV_G}\right|_{Q_i}=\frac1n\left(1-\frac{U_T}{2\Psi_P}\right). \tag{8}$$

*Proof.* The electron density is $(n_i^2/N_A)e^{(\Psi-V)/U_T}=N_Ae^{(\Psi-2\phi_F-V)/U_T}$. With negligible $Q_i$, (1) gives $\Psi_s=\Psi_P$. Near the surface $\Psi\approx\Psi_P-Ez$, with $E=\sqrt{2qN_A\Psi_P/\varepsilon_s}$ from Lemma 1. Integrating the exponential over depth multiplies the surface density by $U_T/E$. The prefactor is then
$$\frac{qN_AU_T}{C_{ox}E}=\frac{U_T}{C_{ox}}\sqrt{\frac{q\varepsilon_sN_A}{2\Psi_P}}=\frac{\gamma U_T}{2\sqrt{\Psi_P}} .$$
Taking the logarithm of (7) and holding the charge constant,
$$0=\left(\frac1{U_T}-\frac1{2\Psi_P}\right)d\Psi_P-\frac{dV}{U_T}.$$
Multiplying by $U_T$ and using $d\Psi_P=dV_G/n$ gives (8). ∎

At fixed $V$ the same differential gives the gate swing needed for a tenfold change of charge:
$$S=\frac{nU_T\ln10}{1-U_T/(2\Psi_P)} . \tag{9}$$

## Worked example

The parameters are round: $V_{FB}=-1.00$ V, $T=300$ K, $n_i=10^{10}$ cm⁻³, and the doping and oxide given at the start. They yield $U_T=25.85$ mV, $C_{ox}=0.691$ µC/(V cm²), $\gamma=0.4569$ V$^{1/2}$ and $2\phi_F=0.8902$ V. The pinned potential is taken as $\Psi_0=2\phi_F+3U_T=0.9677$ V. The number 3 is a convention: one unit more lowers $V_P$ by 26 mV at fixed gate voltage, but leaves $\Psi_P$ and $1/n$ unchanged, since these depend on $x$ and $\gamma$ alone.

At $V_G=1.5$ V, $x=2.5$ V and
$$s=\sqrt{2.5+0.0522}-0.2285=1.3691\ \mathrm{V}^{1/2}.$$
Then $\Psi_P=1.8744$ V and
$$V_P=1.8744-0.9677=0.9067\ \mathrm{V},$$
which is 0.03332 hartree per elementary charge. The slope factor is
$$n=1+\frac{0.4569}{2\times1.3691}=1.1669,\qquad \frac1n=0.8570 .$$
At 1.0 V the reciprocal is 0.8405. The ratio 0.849 quoted at the start is the mean slope between these two gate voltages and lies between the two values, as it must for a convex curve.

The threshold is 0.417 V, where $n=1.232$. The bounds (5) are $1.0828/1.2322=0.879$ V and $1.0828/1.1669=0.928$ V, on either side of 0.907 V.

The closed form was tested against numerical roots of (1) for $\gamma=0.1$, 0.4569 and 1.2 V$^{1/2}$ at $x=0.5$, 1.2, 2.5 and 4.0 V. The largest difference was $2.6\times10^{-15}$ V. The product of the two numerical slopes, $d\Psi_P/dV_G$ and $n$, differed from one by at most $7\times10^{-8}$.

A one-dimensional Poisson–Boltzmann solution, which has neither a pinned surface nor an abrupt depletion edge, tests the physics. Holding $-Q_i/C_{ox}$ at $0.01U_T$ near $V_G=1.5$ V, it gives $dV/dV_G=0.8502$. This is 0.8 % below $1/n$, while (8) gives $0.8570\times(1-0.0069)=0.8511$. In the weakly inverted case $V_G=0.1$ V, $V=0$, the pinch-off voltage is $-0.254$ V and $n=1.270$. The swing $nU_T\ln10$ is 75.6 mV per decade, (9) gives 77.0, and the Poisson solution 77.4.

At $V_G=1.5$ V the Poisson solution leaves a charge of $-Q_i/C_{ox}=33$ mV at $V=V_P$, which is 3.3 % of its value at a source held at bulk potential. At that source the surface potential is $2\phi_F+5.9U_T$, not $2\phi_F+3U_T$, so pinning is a rough assumption there. The pinned law gives 1.083 V for $-Q_i/C_{ox}$ against 1.007 V from the Poisson solution, an excess of 7.6 %. Equation (1) with the actual surface potential gives 0.992 V, 1.5 % low.

## Omitted effects and the real case

**The hole tail.** Near the depletion edge holes still compensate part of the acceptors. Their density is $N_Ae^{-\Psi/U_T}$, so $\Psi''=(qN_A/\varepsilon_s)(1-e^{-\Psi/U_T})$. Multiplying by $2\Psi'$ and integrating from the bulk,
$$\Psi'^2=\frac{2qN_A}{\varepsilon_s}\left(\Psi-U_T+U_Te^{-\Psi/U_T}\right).$$
For $\Psi_s\gg U_T$ this replaces $\sqrt{\Psi_s}$ in Lemma 1 by $\sqrt{\Psi_s-U_T}$. The zero condition becomes $(\Psi_s-U_T)+\gamma\sqrt{\Psi_s-U_T}=x-U_T$, the old equation with both variables lowered by $U_T$. To first order $\Psi_P$ rises by $U_T(1-1/n)$, here 3.7 mV. In weak inversion this small rise sits in an exponent: it multiplies the charge (7) by about $e^{1-1/n}$, here 1.15. Because the rise shrinks as the gate voltage grows, it also lowers the slope (8), to first order by $\gamma U_T/(4R^3)$, here 0.0007.

**Confinement.** This is the largest of the shifts estimated in this section. At pinch-off the surface field is 0.417 MV/cm. Treating the electrons at a (100) surface as confined in a triangular well of this field with an impenetrable wall at the oxide, with silicon's masses of 0.916 and 0.19 electron masses along and across each valley axis, reduces their charge at given surface potential to about 8 % of the classical value. Restoring the charge takes 66 mV more surface potential. If $\Psi_0$ is raised by this amount, $V_P$ falls by 66 mV. The shift grows with the field and hence with $V_G$, so assumption 4 fails slightly: $dV_P/dV_G$ falls by 0.012, or 1.4 % of $1/n$. The hard wall overstates the effect somewhat. With a finite barrier of 3.1 eV and an oxide mass of 0.42 to 0.5 electron masses the wave functions enter the oxide, the charge is about 10 to 11 % of the classical value, the shift is about 58 mV and the slope falls by 0.011.

**Smaller corrections.** For a gate doped to $10^{20}$ cm⁻³ the depletion approximation lowers $V_P$ by 5 mV, but it fails here, because the band bending it predicts in the gate, about 6 mV, is well below $U_T$ and too small to empty the layer of electrons. Counting the electrons that remain with Fermi statistics gives a bending of about 26 mV and lowers $V_P$ by about 22 mV. At pinch-off the surface electron density is 0.085 of the effective density of states, and degeneracy shifts the potentials by less than 1 mV. At the source the ratio is 3.9, so Boltzmann statistics fail there. With Fermi statistics the Poisson value of $-Q_i/C_{ox}$ at the source falls from 1.007 V to 0.992 V, and the excess of the pinned law grows from 7.6 % to 9.2 %. Heating to 360 K, with a fixed band gap and a flat-band voltage that follows the substrate Fermi level, raises $V_P$ by about 20 mV.

**Fields.** The oxide field at the source is 2.9 MV/cm, below a rough breakdown value of 10 MV/cm, and a rough estimate, uncertain by at least a factor of ten, puts the tunnelling current density near $10^{-15}$ A/cm². With the drain at $V_P$ and a built-in voltage of 1 V, a planar estimate of the drain junction field is 0.42 MV/cm, below the range of roughly 0.6 to 1.0 MV/cm in which common planar estimates place avalanche breakdown at this doping.

**Comparison with real transistors.** The doping, oxide thickness and flat-band voltage are in the rough range of bulk silicon technology of the 0.25 µm generation with an n-type polysilicon gate, and a threshold near 0.4 V is plausible for it. One assumption such devices plainly break is uniform doping, because their wells and channel implants vary with depth and often along the channel. As a measure of sensitivity, 10 % more doping throughout, with the flat-band voltage again following the Fermi level, lowers $V_P$ by 29 mV. A graded profile also changes the square-root law of Lemma 1. Then (3) no longer holds, although the argument of Remark 1 survives for any depletion charge that is a smooth function of $\Psi_s$ alone, with $n=1+C_{dep}/C_{ox}$.

Channel length sets another limit. A Gauss balance over the depletion depth makes a disturbance from source or drain decay along the channel over a length of about $\sqrt{\varepsilon_sw/C_{ox}}=37$ nm. At the middle of a 0.25 µm channel about 3 % of it remains, so a disturbance of 1 V would leave some 30 mV. This is a rough figure. The lowest two-dimensional mode of Laplace's equation in oxide and depleted layer, with the depletion edge held at fixed potential, gives 33 nm and about 2 %, and for the shallower depletion depth at the source end 25 nm and under 1 %. For a 10 µm test transistor this contribution is negligible. The theorem therefore describes long devices of this technology better than its shortest ones.

## Calculated quantities

```
Inputs: N_A = 3.0e+17 cm^-3, n_i = 1.0e+10 cm^-3
Inputs: t_ox = 5.0 nm, T = 300 K, pin = 3 UT
Inputs: V_FB = -1.00 V, V_G = 1.50 V
Relative permittivities Si, oxide = 11.7, 3.9
UT = 25.852 mV, 2 phi_F = 0.8902 V
C_ox = 0.6906 uC/(V cm^2)
Body factor = 0.4569 V^0.5, Psi0 = 0.9677 V
Threshold V_T0 = 0.4172 V, n there = 1.2322
x = V_G - V_FB = 2.5000 V
sqrt(Psi_P) = 1.3691 V^0.5, Psi_P = 1.8744 V
PINCH-OFF V_P = 0.9067 V = 0.03332 Hartree/e
Slope factor n = 1.1669, 1/n = 0.8570
Finite-difference dV_P/dV_G = 0.8570
Depletion width = 89.9 nm, C_dep/C_ox = 0.1669
Bounds on V_P: 0.8787 V and 0.9279 V
Worst root error = 2.6e-15 V, slope = 6.7e-08
V_G (V), V_P (V), n, 1/n, Poisson constant-charge slope:
  0.6  0.1493  1.2162  0.8223  0.8109
  1.0  0.4821  1.1897  0.8405  0.8317
  1.5  0.9067  1.1669  0.8570  0.8502
  2.0  1.3384  1.1504  0.8692  0.8637
At V_G = 0.1 V: V_P = -0.2538 V, n = 1.2704
Swing n UT ln10 = 75.62 mV/decade
Swing corrected = 77.02 mV/decade
Swing Poisson = 77.38 mV/decade
Source Psi_s = 1.0419 V = 2 phi_F + 5.87 UT
Source -Q_i/C_ox: Poisson 1.0065 V, sheet 0.9916 V, pinned 1.0828 V
Charge left at V_P: 33.29 mV*C_ox, 3.31 % of source
Hole tail: V_P change = +3.71 mV
Quantum confinement: V_P change = -66.0 mV
Quantum confinement: dV_P/dV_G change = -0.0120
Gate depletion (1e+20 cm^-3): V_P change = -4.82 mV
Surface density/N_c: at V_P 0.085, at source 3.88
Degeneracy at V_P: potential scale = 0.78 mV
Doping +10 %: V_P change = -28.8 mV
Heating to 360 K: V_P change = +20.5 mV
Short-channel decay length = 36.7 nm
  exp(-L/(2 length)) at L = 0.25 um: 3.3e-02
  exp(-L/(2 length)) at L = 10.00 um: 7.3e-60
Silicon surface field at pinch-off = 0.417 MV/cm
Drain junction field at V_P = 0.421 MV/cm (built-in 1.0 V)
Oxide field at source = 2.92 MV/cm
Gate tunnelling estimate at source = 7.7e-16 A/cm^2
```
